# Why the Bohr Mass-Increase Argument Misses the Mean Dirac 1s Radius: a numerical check

```python
# Result under test: for the Dirac 1s state of a point nucleus of charge Z,
#   most probable radius = gamma/Z,  mean radius = (2 gamma + 1)/(2 Z),
# with gamma = sqrt(1 - (Z alpha)^2). The relativistic Bohr orbit has radius
# gamma/Z, so it gives the contraction of the peak, not that of the mean.
# Rydberg atomic units: hbar = 1, m = 1/2, e^2 = 2, c = 2/alpha;
# lengths in bohr, energies in Ry, eps = energy without the rest energy.
# P, Q = large and small radial components; radial density = P^2 + Q^2.
# The numerical solution uses neither gamma nor the analytic wavefunction.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq

ALPHA = constants.fine_structure
BOHR_PM = constants.physical_constants["Bohr radius"][0] * 1e12
RY_EV = constants.physical_constants["Rydberg constant times hc in eV"][0]
C_LIGHT = 2.0 / ALPHA


def dirac_rhs(t, y, Z, c, eps):
    """Radial Dirac equations for kappa = -1 in the variable t = ln r."""
    r = np.exp(t)
    P, Q = y
    return np.array([P + (r * (eps + c * c) + 2 * Z) / c * Q,
                     -Q - (r * eps + 2 * Z) / c * P])


def integrate_both_ways(Z, c, eps):
    """Arbitrary starting values: the wanted solution grows and dominates."""
    t_match = np.log(1.5 / Z)
    pieces = []
    for r_start in (1e-10 / Z, 25.0 / Z):
        pieces.append(solve_ivp(dirac_rhs, (np.log(r_start), t_match),
                                [1.0, 0.0], method="DOP853", rtol=1e-11,
                                atol=1e-14, dense_output=True,
                                args=(Z, c, eps)))
    return pieces


def mismatch(eps, Z, c):
    outer_end = [piece.y[:, -1] for piece in integrate_both_ways(Z, c, eps)]
    (Po, Qo), (Pi, Qi) = outer_end
    return (Po * Qi - Qo * Pi) / (np.hypot(Po, Qo) * np.hypot(Pi, Qi))


def log_slope(r, piece, Z, c, eps):
    """d ln(P^2 + Q^2)/dr from the numerical solution."""
    t = np.log(r)
    y = piece.sol(t)
    return 2 * np.dot(y, dirac_rhs(t, y, Z, c, eps)) / (np.dot(y, y) * r)


def solve_1s(Z, c):
    eps = brentq(mismatch, -1.25 * Z**2, -0.9 * Z**2, args=(Z, c),
                 xtol=1e-11 * Z**2)
    out, inw = integrate_both_ways(Z, c, eps)
    scale = out.y[0, -1] / inw.y[0, -1]
    t_match = np.log(1.5 / Z)
    t_out = np.linspace(np.log(1e-10 / Z), t_match, 6001)
    t_in = np.linspace(t_match, np.log(25.0 / Z), 4001)
    parts = [(t_out, np.sum(out.sol(t_out)**2, axis=0)),
             (t_in, np.sum((scale * inw.sol(t_in))**2, axis=0))]

    def integral(k):
        return sum(simpson(d * np.exp((k + 1) * t), x=t) for t, d in parts)

    norm = integral(0)
    peak = brentq(log_slope, 0.3 / Z, 1.4 / Z, args=(out, Z, c, eps),
                  xtol=1e-13)
    return {"eps": eps, "peak": peak, "mean": integral(1) / norm,
            "rms": np.sqrt(integral(2) / norm),
            "inverse": norm / integral(-1), "out": out, "inw": inw}


def bohr_orbit(Z, c):
    """Circular orbit with p r = 1, balanced by p v / r = 2 Z / r^2."""
    def speed(p):
        return p * c**2 / np.sqrt(p**2 * c**2 + c**4 / 4)
    r = brentq(lambda x: speed(1 / x) - 2 * Z, 0.1 / Z, 2 / Z, xtol=1e-14)
    energy = np.sqrt(c**2 / r**2 + c**4 / 4) - c**2 / 2 - 2 * Z / r
    return r, speed(1 / r), energy


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b, tol)


results = {}
for Z in (20, 80, 82):
    gamma = np.sqrt(1 - (Z * ALPHA)**2)
    rel = solve_1s(Z, C_LIGHT)
    non = solve_1s(Z, 1000 * C_LIGHT)
    orbit = bohr_orbit(Z, C_LIGHT)
    results[Z] = (gamma, rel, non, orbit)

    # Energy and radii of the numerical Dirac state against the formulas.
    close(rel["eps"], -(1 - gamma) * C_LIGHT**2 / 2, 1e-7)
    close(rel["peak"], gamma / Z, 1e-6)
    close(rel["mean"], (2 * gamma + 1) / (2 * Z), 1e-6)
    close(rel["inverse"], gamma / Z, 1e-6)
    close(rel["rms"], np.sqrt((2*gamma + 1) * (2*gamma + 2)) / (2*Z), 1e-6)

    # Nonrelativistic limit; the enlarged c leaves errors below 1e-6.
    close(non["eps"], -Z**2, 2e-6)
    close(non["peak"], 1 / Z, 2e-6)
    close(non["mean"], 1.5 / Z, 2e-6)
    close(non["rms"], np.sqrt(3) / Z, 2e-6)
    close(non["inverse"], 1 / Z, 2e-6)

    # Bohr orbit: radius and energy agree with the numerical Dirac state.
    close(orbit[0], rel["peak"], 1e-6)
    close(orbit[1], Z * ALPHA * C_LIGHT, 1e-9)
    close(orbit[2], rel["eps"], 1e-7)

    # Shape: the slope of ln(density) is power/r - decay at all radii.
    args = (Z, C_LIGHT, rel["eps"])
    r1, r2, r3 = 4 / Z, 8 / Z, 0.3 / Z
    s1, s2 = (log_slope(r, rel["inw"], *args) for r in (r1, r2))
    power = (s1 - s2) / (1 / r1 - 1 / r2)
    decay = power / r1 - s1
    close(power, 2 * gamma, 1e-5)
    close(decay, 2 * Z, 1e-5)
    close(log_slope(r3, rel["out"], *args), power / r3 - decay, 1e-5)
    rel["power"], rel["decay"] = power, decay

    # The two components have a constant ratio.
    for r, piece in ((0.1/Z, "out"), (1/Z, "out"), (5/Z, "inw")):
        P, Q = rel[piece].sol(np.log(r))
        close(Q / P, -Z * ALPHA / (1 + gamma), 1e-6)
    rel["ratio"] = Q / P

    # Peak and mean move inward by the same distance.
    rel["shift_peak"] = non["peak"] - rel["peak"]
    rel["shift_mean"] = non["mean"] - rel["mean"]
    close(rel["shift_mean"], rel["shift_peak"], 1e-4)
    close(rel["shift_peak"], (1 - gamma) / Z, 1e-4)


def contraction(Z, key):
    """Percentage contraction from the two numerical solutions."""
    return 100 * (1 - results[Z][1][key] / results[Z][2][key])


# Percentages claimed for Z = 80, to the digits claimed.
assert round(contraction(80, "peak")) == 19
assert abs(contraction(80, "mean") - 12.5) < 0.05
# Leading-order laws; the neglected relative term is about (Z alpha)^2/4.
small = (20 * ALPHA)**2
close(contraction(20, "peak"), 100 * small / 2, 0.01)
close(contraction(20, "mean"), 100 * small / 3, 0.01)

print(f"fine-structure constant alpha = {ALPHA:.9f}")
print(f"speed of light = {C_LIGHT:.4f} Rydberg atomic units")
print(f"rest energy m c^2 = {C_LIGHT**2 / 2:.2f} Ry")
Z = 82
gamma, rel, non, orbit = results[Z]
print("Hydrogen-like lead ion, point-nucleus model, Z = 82")
print(f"Z alpha = {Z * ALPHA:.6f}")
print(f"gamma = {gamma:.6f}")
print(f"Bohr orbit speed = {orbit[1]:.4f} Rydberg atomic units")
print(f"Bohr orbit speed / c = {orbit[1] / C_LIGHT:.6f}")
print(f"Bohr orbit mass factor = {1/np.sqrt(1-(orbit[1]/C_LIGHT)**2):.6f}")
print(f"Bohr orbit radius = {orbit[0]:.8f} bohr")
print(f"Bohr orbit energy = {orbit[2]:.3f} Ry")
print(f"Dirac 1s energy, numerical = {rel['eps']:.3f} Ry")
print(f"Dirac 1s energy, converted = {rel['eps'] * RY_EV / 1000:.3f} keV")
print(f"nonrelativistic 1s energy = {non['eps']:.2f} Ry")
print(f"small/large component ratio Q/P = {rel['ratio']:.6f}")
print(f"density power of r, numerical = {rel['power']:.5f}")
print(f"density decay constant, numerical = {rel['decay']:.4f} 1/bohr")
names = {"peak": "most probable radius", "mean": "mean radius",
         "rms": "rms radius", "inverse": "1/<1/r>"}
for key, name in names.items():
    print(f"{name}, nonrelativistic = {non[key]:.7f} bohr")
    print(f"{name}, Dirac = {rel[key]:.7f} bohr")
    print(f"{name}, contraction = {contraction(Z, key):.2f} %")
print(f"most probable radius, Dirac = {rel['peak'] * BOHR_PM:.4f} pm")
print(f"mean radius, Dirac = {rel['mean'] * BOHR_PM:.4f} pm")
print(f"inward shift of peak = {rel['shift_peak']:.7f} bohr")
print(f"inward shift of mean = {rel['shift_mean']:.7f} bohr")
false_mean = non["mean"] * orbit[0] / non["peak"]
print(f"false mean from uniform shrinking = {false_mean:.7f} bohr")
print(f"false mean lies too low by {100*(1-false_mean/rel['mean']):.2f} %")
for Z in (80, 20):
    print(f"Z = {Z}: Z alpha = {Z*ALPHA:.6f}, gamma = {results[Z][0]:.6f}")
    print(f"Z = {Z}: contraction of peak = {contraction(Z, 'peak'):.3f} %")
    print(f"Z = {Z}: contraction of mean = {contraction(Z, 'mean'):.3f} %")
print(f"Z = 20: (Z alpha)^2/2 = {100 * small / 2:.3f} %")
print(f"Z = 20: (Z alpha)^2/3 = {100 * small / 3:.3f} %")
print("PASS")
```

Printed output:

```
fine-structure constant alpha = 0.007297353
speed of light = 274.0720 Rydberg atomic units
rest energy m c^2 = 37557.73 Ry
Hydrogen-like lead ion, point-nucleus model, Z = 82
Z alpha = 0.598383
gamma = 0.801210
Bohr orbit speed = 164.0000 Rydberg atomic units
Bohr orbit speed / c = 0.598383
Bohr orbit mass factor = 1.248112
Bohr orbit radius = 0.00977086 bohr
Bohr orbit energy = -7466.091 Ry
Dirac 1s energy, numerical = -7466.091 Ry
Dirac 1s energy, converted = -101.581 keV
nonrelativistic 1s energy = -6724.00 Ry
small/large component ratio Q/P = -0.332212
density power of r, numerical = 1.60242
density decay constant, numerical = 164.0000 1/bohr
most probable radius, nonrelativistic = 0.0121951 bohr
most probable radius, Dirac = 0.0097709 bohr
most probable radius, contraction = 19.88 %
mean radius, nonrelativistic = 0.0182927 bohr
mean radius, Dirac = 0.0158684 bohr
mean radius, contraction = 13.25 %
rms radius, nonrelativistic = 0.0211226 bohr
rms radius, Dirac = 0.0186699 bohr
rms radius, contraction = 11.61 %
1/<1/r>, nonrelativistic = 0.0121951 bohr
1/<1/r>, Dirac = 0.0097709 bohr
1/<1/r>, contraction = 19.88 %
most probable radius, Dirac = 0.5171 pm
mean radius, Dirac = 0.8397 pm
inward shift of peak = 0.0024243 bohr
inward shift of mean = 0.0024243 bohr
false mean from uniform shrinking = 0.0146563 bohr
false mean lies too low by 7.64 %
Z = 80: Z alpha = 0.583788, gamma = 0.811906
Z = 80: contraction of peak = 18.809 %
Z = 80: contraction of mean = 12.540 %
Z = 20: Z alpha = 0.145947, gamma = 0.989292
Z = 20: contraction of peak = 1.071 %
Z = 20: contraction of mean = 0.714 %
Z = 20: (Z alpha)^2/2 = 1.065 %
Z = 20: (Z alpha)^2/3 = 0.710 %
PASS
```
